**Emission and diffusion in series at a grain boundary**

The program tests \(J=en_0e^{-\phi_L/kT}(1-e^{-eV/kT})v_{\rm eff}\), with \(1/v_{\rm eff}=1/v_{dL}+1/v_r+1/v_{dR}\). Here \(n_0\) is the bulk density, \(\phi_L\) the left barrier, \(V\) the bias per boundary, \(v_r\) the emission velocity, and \(v_{dL}\), \(v_{dR}\) the diffusion velocities of the two sides. It asserts agreement with finite-difference solutions of the matched transport problem for a biased boundary, a metal contact and a whole grain; the largest relative deviation printed, for the first two, is \(7.3\times10^{-6}\). Quadrature, root finding and direct integration of the wave equation test the ingredients and the cusp transmission. A separate collision simulation asserts that the crossing factor lies between the harmonic value and the smaller of the two limiting values, with tolerances of 3% at the lower end and 8% at the upper. For the ZnO-like example the output gives \(v_{\rm eff}=1.42\times10^6\) cm/s and a film mobility of 4.8 cm²/Vs. At the example's velocity ratio the simulated flux is 23% above the harmonic result, so the law is an interpolation for a transparent plane.

## Verification by program

```python
# Result under test: electron flux over a charged grain boundary,
#   j = n0 exp(-phi_L/kT) (1 - exp(-eV/kT)) / (1/v_r + 1/v_dL + 1/v_dR),
# v_r = sqrt(kT/(2 pi m)): emission velocity at the barrier top,
# v_d = D / integral exp(-(phi-U)/kT) dx: diffusion velocity of one side,
# phi_L, phi_R: barrier heights from the left and right grain, U: band energy,
# n0: bulk density (= donor density), D = mobility*kT/e, V: bias per boundary.
# Gaussian formulas; internal units eV, nm, s, with e^2 in eV nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import airy, dawsn

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
hbar = sc.hbar / sc.e
kB = sc.k / sc.e
mass_ratio, eps, donors_cm3 = 0.3, 8.5, 5e16
phi0, mobility_cm, grain, T = 0.15, 80.0, 300.0, 300.0
mass = mass_ratio * sc.m_e * 1e-18 / sc.e
N = donors_cm3 * 1e-21
mobility = mobility_cm * 1e14
kT = kB * T


def width(phi):
    return np.sqrt(eps * phi / (2 * np.pi * e2 * N))


def emission_velocity(kt):
    return np.sqrt(kt / (2 * np.pi * mass))


def diffusion_velocity(phi, kt, mob=mobility):
    root = np.sqrt(phi / kt)
    return mob * kt * root / (width(phi) * dawsn(root))


def left_barrier(V):
    return phi0 * (1 - V / (4 * phi0))**2


def effective_velocity(pl, pr, kt, mob=mobility):
    return 1 / (1 / emission_velocity(kt) + 1 / diffusion_velocity(pl, kt, mob)
                + 1 / diffusion_velocity(pr, kt, mob))


def flux_formula(V, mob=mobility):
    """Flux divided by the bulk density, in nm/s."""
    pl = left_barrier(V)
    return (np.exp(-pl / kT) * -np.expm1(-V / kT)
            * effective_velocity(pl, pl + V, kT, mob))


def film_mobility(kt):
    boundary = np.exp(phi0 / kt) / effective_velocity(phi0, phi0, kt)
    interior = (grain - 2 * width(phi0)) / (mobility * kt)
    return grain / (kt * (boundary + interior))


def matched_flux(xl, ul, xr, ur, n_in, n_out, mob=mobility):
    """Finite-difference drift-diffusion on both sides, emission between."""
    def coefficients(x, u):
        h, half = np.diff(x), np.diff(u) / (2 * kT)
        return mob * kT / h * (1 - half), mob * kT / h * (1 + half)
    al, bl = coefficients(xl, ul)
    ar, br = coefficients(xr, ur)
    vr = emission_velocity(kT)
    a = np.concatenate((al, [vr], ar))
    b = np.concatenate((bl, [vr], br))
    size = len(a) - 1
    band, rhs = np.zeros((3, size)), np.zeros(size)
    band[0, 1:] = b[1:-1]
    band[1] = -(b[:-1] + a[1:])
    band[2, :-1] = a[1:-1]
    rhs[0] -= a[0] * n_in
    rhs[-1] -= b[-1] * n_out
    n = np.concatenate(([n_in], solve_banded((1, 1), band, rhs), [n_out]))
    k = len(al)
    return vr * (n[k] - n[k + 1])


# Ingredients: Poisson equation, one-way flux, diffusion integral, bias division
w0 = width(phi0)
vr = emission_velocity(kT)
vd = diffusion_velocity(phi0, kT)
drop = quad(lambda x: 4 * np.pi * e2 * N / eps * (w0 - x), 0, w0)[0]
assert abs(drop / phi0 - 1) < 1e-9
vth = np.sqrt(kT / mass)
half_flux = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(half_flux * vth / vr - 1) < 1e-8
integral = quad(lambda x: np.exp(-(phi0 - phi0 * (1 - x / w0)**2) / kT), 0, w0)[0]
assert abs(mobility * kT / integral / vd - 1) < 1e-8
high = 60 * kT
drift_high = mobility * 2 * high / width(high)
assert abs(diffusion_velocity(high, kT) / drift_high * (1 + 1 / 120) - 1) < 1e-3
for V in (0.02, 0.1, 0.3):
    root = brentq(lambda p: width(p) + width(p + V) - 2 * w0, 1e-9, phi0)
    assert abs(root / left_barrier(V) - 1) < 1e-6

# Matched transport problem solved on a grid, from diffusion to emission limit
worst = 0.0
for V in (0.01, 0.1):
    pl = left_barrier(V)
    pr = pl + V
    s = np.linspace(0, 1, 2001)
    xl, ul = (s - 1) * width(pl), pl * s**2
    xr, ur = s * width(pr), pr * (1 - s)**2 - V
    for mob in (0.05 * mobility, mobility, 20 * mobility):
        numeric = matched_flux(xl, ul, xr, ur, 1.0, 1.0, mob)
        worst = max(worst, abs(numeric / flux_formula(V, mob) - 1))
    contact = matched_flux(xl, ul, np.array([0.0]), np.array([pl]), 1.0, 0.0)
    two_terms = np.exp(-pl / kT) / (1 / vr + 1 / diffusion_velocity(pl, kT))
    worst = max(worst, abs(contact / two_terms - 1))
assert worst < 1e-3

# Whole grain in linear response, and the slope of the current at zero bias
x = np.linspace(-grain / 2, 0, 6001)
u = phi0 * np.clip(1 + x / w0, 0, None)**2
grain_flux = matched_flux(x, u, -x[::-1], u[::-1], 1.0, 0.0)
mu_film = film_mobility(kT)
assert abs(grain * grain_flux / kT / mu_film - 1) < 1e-3
veff = effective_velocity(phi0, phi0, kT)
slope = (flux_formula(1e-5) - flux_formula(-1e-5)) / 2e-5
assert abs(slope / (np.exp(-phi0 / kT) * veff / kT) - 1) < 1e-5


# Kinetic simulation at a cusp: ballistic flights, thermalising collisions.
# Units: collision time, thermal velocity sqrt(kT/m); g = v_d / sqrt(kT/m).
def crossing_factor(g, count, rng):
    side, dist = np.ones(count), np.zeros(count)
    out = rng.rayleigh(1.0, count)
    total = 0.0
    while len(side):
        t = rng.exponential(1.0, len(side))
        energy = out**2 - 2 * g * dist
        speed = np.sqrt(np.maximum(energy, 0))
        t_cross = (-out - speed) / g
        cross = (out < 0) & (energy > 0) & (t > t_cross)
        rest = t - t_cross
        dist = np.where(cross, speed * rest + g * rest**2 / 2,
                        dist + out * t + g * t**2 / 2)
        side = np.where(cross, -side, side)
        done = g * dist > 6
        total += side[done].sum()
        side, dist = side[~done], dist[~done]
        out = rng.standard_normal(len(side))
    return total / count


rng = np.random.default_rng(7)
count = 160000
g_example = vd / vth
kinetic = []
for g in (0.15, g_example, 1.0, 3.0, 10.0):
    ratio = 2 / (np.sqrt(2 * np.pi) * g)
    harmonic = 1 / (1 + ratio)
    kappa = crossing_factor(g, count, rng)
    assert 0.97 * harmonic < kappa < 1.08 * min(1, 1 / ratio)
    kinetic.append((g, kappa, harmonic, 1 / kappa - ratio))
assert abs(kinetic[0][3]) < 0.6      # a separate emission term would give 1
assert abs(kinetic[-1][1] / kinetic[-1][2] - 1) < 0.1


# Quantum transmission of a symmetric cusp; z = depth below top / energy scale
def cusp_transmission(z):
    ai, aip, bi, bip = airy(z)
    return 1 / (np.pi**2 * (ai**2 + bi**2) * (aip**2 + bip**2))


for z in (-1.0, 0.0, 1.0):
    far = 40.0
    k = np.sqrt(far - z)
    p = 1 / (4 * k * k)
    start = np.array([1, 1j * k - p], dtype=complex) / np.sqrt(k)
    wave = solve_ivp(lambda y, f: [f[1], (z - abs(y)) * f[0]], (far, -far),
                     start, method="DOP853", rtol=1e-8, atol=1e-10).y[:, -1]
    incoming = (wave[0] + (wave[1] - p * wave[0]) / (1j * k)) / 2
    assert abs(1 / (k * abs(incoming)**2) / cusp_transmission(z) - 1) < 3e-3

force = 2 * phi0 / w0
cusp_scale = (hbar**2 * force**2 / (2 * mass))**(1 / 3)
quantum = quad(lambda q: cusp_transmission(q * kT / cusp_scale) * np.exp(q),
               -30, phi0 / kT, limit=300, points=[-5, 0, 2])[0]

# Random donors between grounded planes at +-w: variance at the middle plane
shape = quad(lambda q: (np.tanh(q) / q - 1 / np.cosh(q)**2) / (2 * q),
             1e-3, 30, limit=200)[0] + 1 / 60
sigma = np.sqrt(e2 * phi0 / (eps * w0))
assert abs((e2 / eps)**2 * N * 4 * np.pi * w0 * shape / sigma**2 - 1) < 2e-3
fluctuation = np.exp(sigma**2 / (2 * kT**2))

# Free carriers at the depletion edge lower the top field; degeneracy
charge = quad(lambda U: 1 - np.exp(-U / kT), 0, phi0)[0]
field_ratio = np.sqrt(8 * np.pi * e2 * N / eps * charge) / force
Nc = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5

print(f"inputs: T {T:.0f} K, mass {mass_ratio} m_e, permittivity {eps}")
print(f"donors {donors_cm3:.1e} cm^-3, barrier {phi0} eV")
print(f"grain mobility {mobility_cm:.0f} cm2/Vs, grain length {grain:.0f} nm")
print(f"kT {kT:.5f} eV, barrier/kT {phi0 / kT:.3f}")
print(f"depletion width per side {w0:.2f} nm")
print(f"boundary charge {2 * N * w0 * 1e14:.3e} e/cm^2")
print(f"field at barrier top {force * 10:.4f} MV/cm")
print(f"emission velocity v_r {vr * 1e-7:.3e} cm/s")
print(f"drift estimate mobility*field {mobility * force * 1e-7:.3e} cm/s")
print(f"diffusion velocity v_d, one side {vd * 1e-7:.3e} cm/s")
print(f"effective velocity {veff * 1e-7:.3e} cm/s")
print(f"ratio v_d/v_r {vd / vr:.3f}")
print(f"length D/v_r {mobility * kT / vr:.2f} nm, kT/slope {kT / force:.2f} nm")
print(f"emission share of boundary resistance {veff / vr:.3f}")
print(f"diffusion share, both sides {2 * veff / vd:.3f}")
mu_boundary = grain * veff * np.exp(-phi0 / kT) / kT
print(f"boundary-limited mobility {mu_boundary * 1e-14:.3f} cm2/Vs")
print(f"same with emission alone {mu_boundary * vr / veff * 1e-14:.3f} cm2/Vs")
print(f"same, diffusion alone {mu_boundary * vd / (2 * veff) * 1e-14:.3f} cm2/Vs")
for temp in (250, 300, 400):
    print(f"film mobility at {temp} K {film_mobility(kB * temp) * 1e-14:.3f} cm2/Vs")
V = 0.1
pl = left_barrier(V)
print(f"bias {V} V per boundary: barriers {pl:.4f} and {pl + V:.4f} eV")
print(f"v_d left {diffusion_velocity(pl, kT) * 1e-7:.3e} cm/s, "
      f"right {diffusion_velocity(pl + V, kT) * 1e-7:.3e} cm/s")
print(f"effective velocity there {effective_velocity(pl, pl + V, kT) * 1e-7:.3e} cm/s")
print(f"current density there {sc.e * N * flux_formula(V) * 1e14:.3e} A/cm^2")
print(f"largest grid-formula deviation {worst:.1e}")
print("kinetic test: v_d/v_r, simulated factor, harmonic factor, their ratio")
for g, kappa, harmonic, rest in kinetic:
    print(f"  {g * np.sqrt(2 * np.pi):.3f}  {kappa:.4f}  {harmonic:.4f}"
          f"  {kappa / harmonic:.3f}")
print(f"simulation standard error at most {1 / np.sqrt(count):.4f}")
print(f"1/factor - 2v_r/v_d at smallest v_d {kinetic[0][3]:.2f} (matching: 1)")
print(f"cusp quantum energy scale {cusp_scale * 1000:.2f} meV")
print(f"transmission at the top energy {cusp_transmission(0.0):.3f}")
print(f"quantum factor on emission current {quantum:.3f}")
print(f"random-donor barrier spread {sigma * 1000:.2f} meV")
print(f"mean donor spacing {N**(-1 / 3):.1f} nm")
print(f"fluctuation factor on current {fluctuation:.3f}")
print(f"top field with free carriers / depletion value {field_ratio:.3f}")
print(f"band density of states {Nc * 1e21:.3e} cm^-3, n0/Nc {N / Nc:.4f}")
print("all good")
```

Running it gives:

```
inputs: T 300 K, mass 0.3 m_e, permittivity 8.5
donors 5.0e+16 cm^-3, barrier 0.15 eV
grain mobility 80 cm2/Vs, grain length 300 nm
kT 0.02585 eV, barrier/kT 5.802
depletion width per side 53.09 nm
boundary charge 5.309e+11 e/cm^2
field at barrier top 0.0565 MV/cm
emission velocity v_r 4.911e+06 cm/s
drift estimate mobility*field 4.521e+06 cm/s
diffusion velocity v_d, one side 4.007e+06 cm/s
effective velocity 1.423e+06 cm/s
ratio v_d/v_r 0.816
length D/v_r 4.21 nm, kT/slope 4.57 nm
emission share of boundary resistance 0.290
diffusion share, both sides 0.710
boundary-limited mobility 4.988 cm2/Vs
same with emission alone 17.217 cm2/Vs
same, diffusion alone 7.023 cm2/Vs
film mobility at 250 K 1.831 cm2/Vs
film mobility at 300 K 4.795 cm2/Vs
film mobility at 400 K 14.160 cm2/Vs
bias 0.1 V per boundary: barriers 0.1042 and 0.2042 eV
v_d left 3.130e+06 cm/s, right 4.870e+06 cm/s
effective velocity there 1.373e+06 cm/s
current density there 1.915e+02 A/cm^2
largest grid-formula deviation 7.3e-06
kinetic test: v_d/v_r, simulated factor, harmonic factor, their ratio
  0.376  0.1828  0.1582  1.155
  0.816  0.3562  0.2897  1.229
  2.507  0.6872  0.5562  1.236
  7.520  0.8858  0.7899  1.121
  25.066  0.9651  0.9261  1.042
simulation standard error at most 0.0025
1/factor - 2v_r/v_d at smallest v_d 0.15 (matching: 1)
cusp quantum energy scale 15.95 meV
transmission at the top energy 0.750
quantum factor on emission current 1.266
random-donor barrier spread 21.88 meV
mean donor spacing 27.1 nm
fluctuation factor on current 1.431
top field with free carriers / depletion value 0.910
band density of states 4.123e+18 cm^-3, n0/Nc 0.0121
all good
```
